# Why an ideal infinite rotating-disc reactor deposits uniformly under transport control: a program that tests the result

```python
"""
Result under test: above an infinite rotating disc the von Karman flow has an
axial velocity independent of radius; with uniform inlet and uniform absorbing
disc the precursor field depends on height only, so deposition is uniform.

Symbols: delta=sqrt(nu/Omega), zeta=z/delta, Sc=nu/D;
u_r=r*Omega*F, u_theta=r*Omega*G, u_z=sqrt(nu*Omega)*H.
theta is precursor concentration divided by its inlet value.
For hot gas, eta is the density-weighted height and W the scaled mass flux.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, cumulative_trapezoid
from scipy import sparse
from scipy.sparse.linalg import spsolve


def symbolic_flow_test():
    """Substitute velocity linear in x,y into the Cartesian flow equations."""
    x, y, z, diff = sp.symbols("x y z D", real=True)
    f, g, w, p, rho, mu, h = [sp.Function(n)(z) for n in
                              ("f", "g", "w", "p", "rho", "mu", "h")]
    pos = (x, y, z)
    vel = (x*f - y*g, x*g + y*f, w)
    div = sum(sp.diff(vel[i], pos[i]) for i in range(3))
    residual = []
    for i in range(3):
        inertia = rho*sum(vel[j]*sp.diff(vel[i], pos[j]) for j in range(3))
        viscous = 0
        for j in range(3):
            stress = mu*(sp.diff(vel[i], pos[j]) + sp.diff(vel[j], pos[i]))
            if i == j:
                stress -= sp.Rational(2, 3)*mu*div
            viscous += sp.diff(stress, pos[j])
        residual.append(sp.expand(inertia - viscous + sp.diff(p, pos[i])))
    radial = rho*(f**2 - g**2 + w*sp.diff(f, z)) - sp.diff(mu*sp.diff(f, z), z)
    swirl = rho*(2*f*g + w*sp.diff(g, z)) - sp.diff(mu*sp.diff(g, z), z)
    assert sp.expand(residual[0] - x*radial + y*swirl) == 0
    assert sp.expand(residual[1] - y*radial - x*swirl) == 0
    assert not residual[2].has(x) and not residual[2].has(y)
    mass = sum(sp.diff(rho*vel[i], pos[i]) for i in range(3))
    assert sp.expand(mass - 2*rho*f - sp.diff(rho*w, z)) == 0
    barrier = x**2 + y**2 + h
    operator = sum(diff*sp.diff(barrier, q, 2) - vel[i]*sp.diff(barrier, q)
                   for i, q in enumerate(pos))
    target = (4*diff + diff*sp.diff(h, z, 2) - w*sp.diff(h, z)
              - 2*(x**2 + y**2)*f)
    assert sp.expand(operator - target) == 0


def similarity_solution(wall_ratio, schmidt, prandtl, soret, mesh, guess):
    """Ideal gas with mu proportional to T^0.7 and D to T^1.7 at fixed p."""
    def rhs(eta, s):
        F, shear, G, twist, W, t, heat, conc, flux = s
        factor = t**(-0.3)
        dF, dG, dt = shear/factor, twist/factor, heat/factor
        dc = flux/factor - soret*conc*dt/t
        return np.vstack((dF, F**2 - G**2 + W*dF, dG, 2*F*G + W*dG,
                          -2*F, dt, prandtl*W*dt, dc, schmidt*W*dc))

    def boundary(a, b):
        return np.array([a[0], a[2]-1, a[4], a[5]-wall_ratio, a[7],
                         b[0], b[2], b[5]-1, b[7]-1])
    answer = solve_bvp(rhs, boundary, mesh, guess, tol=1e-7, max_nodes=20000)
    assert answer.success, answer.message
    return answer


def transport_2d(r, z, radial_velocity, axial_velocity, schmidt,
                 wall_rate, inlet):
    """Finite differences for c(r,z); wall law is dc/dz = wall_rate*c."""
    nr, nz = len(r), len(z)
    dr, dz = r[1]-r[0], z[1]-z[0]
    d1r = sparse.diags([-1, 1], [-1, 1], shape=(nr, nr)).tolil()
    d1r[0, 0], d1r[-1, -1] = -1, 1
    d1r = d1r.tocsr()/(2*dr)
    d2r = sparse.diags([1, -2, 1], [-1, 0, 1], shape=(nr, nr)).tolil()
    d2r[0, 0], d2r[-1, -1] = -1, -1
    lap_r = d2r.tocsr()/dr**2 + sparse.diags(1/r) @ d1r
    d1z = sparse.diags([-1, 1], [-1, 1], shape=(nz, nz))/(2*dz)
    d2z = sparse.diags([1, -2, 1], [-1, 0, 1], shape=(nz, nz))/dz**2
    ir, iz = sparse.identity(nr), sparse.identity(nz)
    matrix = (sparse.diags(radial_velocity.ravel()) @ sparse.kron(d1r, iz)
              + sparse.diags(axial_velocity.ravel()) @ sparse.kron(ir, d1z)
              - (sparse.kron(lap_r, iz) + sparse.kron(ir, d2z))/schmidt)
    interior = np.ones((nr, nz))
    interior[:, [0, -1]] = 0
    slope = sparse.csr_matrix((np.array([-3, 4, -1])/(2*dz),
                               ([0, 0, 0], [0, 1, 2])), shape=(nz, nz))
    bottom = sparse.csr_matrix(([1.0], ([0], [0])), shape=(nz, nz))
    top = sparse.csr_matrix(([1.0], ([nz-1], [nz-1])), shape=(nz, nz))
    matrix = (sparse.diags(interior.ravel()) @ matrix
              + sparse.kron(ir, slope + top)
              - sparse.kron(sparse.diags(wall_rate), bottom))
    source = np.zeros((nr, nz))
    source[:, -1] = inlet
    c = spsolve(matrix.tocsc(), source.ravel()).reshape(nr, nz)
    return (-3*c[:, 0] + 4*c[:, 1] - c[:, 2])/(2*dz)


symbolic_flow_test()

# Rough inputs for a GaAs rotating-disc process in hydrogen
pressure_torr, rpm, radius = 76.0, 1000.0, 0.150
t_inlet, t_wall, fraction = 300.0, 900.0, 1e-4
mu_300, d_300_atm, prandtl = 8.9e-6, 0.40e-4, 0.69
mass_h2, mass_precursor, lattice = 2.016e-3, 0.1148, 0.565e-9
soret_factor = 1.0
pressure = pressure_torr*const.torr
omega = rpm*2*np.pi/60
t_film = (t_inlet+t_wall)/2


def gas(temperature):
    molar_density = pressure/(const.R*temperature)
    nu = mu_300*(temperature/300)**0.7/(molar_density*mass_h2)
    diffusion = d_300_atm*(const.atm/pressure)*(temperature/300)**1.7
    return molar_density, nu, diffusion


n_film, nu_film, d_film = gas(t_film)
n_cold, nu_cold, d_cold = gas(t_inlet)
schmidt = nu_film/d_film
delta = np.sqrt(nu_film/omega)

# Constant-property similarity solution
mesh = np.linspace(0, 16, 161)
e = np.exp(-mesh)
guess = np.array([0.5*mesh*e, 0.5*(1-mesh)*e, e, -e, -0.88*(1-e)**2,
                  np.ones_like(e), np.zeros_like(e), 1-e, e])
base = similarity_solution(1.0, schmidt, prandtl, 0.0, mesh, guess)
fine = np.linspace(0, 16, 16001)
state = base.sol(fine)
F, G, H, theta = state[0], state[2], state[4], state[7]
slope_wall = base.y[8, 0]
h_far = H[-1]
assert F.min() > -1e-6
assert abs(-base.y[3, 0] - 4*simpson(F*G, x=fine)) < 1e-5
exponent = schmidt*cumulative_trapezoid(H, fine, initial=0)
slope_formula = 1/simpson(np.exp(exponent), x=fine)
assert abs(slope_formula/slope_wall-1) < 1e-5
outward = 2*simpson(F*theta, x=fine)
assert abs(-h_far - slope_wall/schmidt - outward) < 1e-5
capture = slope_wall/(schmidt*-h_far)

# Direct two-dimensional transport over a finite absorbing area
edge = radius/delta
step = 0.08
r = (np.arange(int(np.ceil((edge+3)/step)))+0.5)*step
z = np.linspace(0, 8, 101)
Fz, Hz = base.sol(z)[0], base.sol(z)[4]
ur = r[:, None]*Fz[None, :]
uz = np.ones_like(r)[:, None]*Hz[None, :]
absorbing = np.where(r < edge, 1e12, 0.0)
uniform_inlet = np.ones_like(r)
flux_2d = transport_2d(r, z, ur, uz, schmidt, absorbing, uniform_inlet)
inner = r < edge-1
spread = np.ptp(flux_2d[inner])/flux_2d[0]
assert spread < 1e-3
# Second-order differences at this spacing carry an error below one percent.
assert abs(flux_2d[0]/slope_wall-1) < 0.01
deviation = np.abs(flux_2d/flux_2d[0]-1)
disturbed = r[(r < edge) & (deviation > 0.01)]
assert len(disturbed) > 0
edge_zone = (edge-disturbed.min())*delta

# Finite kinetics keep uniformity and add a series resistance
kinetic_rate = 2.0
kinetic_wall = np.where(r < edge, kinetic_rate, 0.0)
kinetic_flux = transport_2d(r, z, ur, uz, schmidt, kinetic_wall, uniform_inlet)
series_flux = 1/(1/slope_wall+1/kinetic_rate)
kinetic_spread = np.ptp(kinetic_flux[inner])/kinetic_flux[0]
assert kinetic_spread < 1e-3
assert abs(kinetic_flux[0]/series_flux-1) < 0.01

# Controls: axial velocity proportional to radius, then nonuniform inlet
scale = r[:, None]/edge
control_flux = transport_2d(r, z, ur*scale, 1.5*uz*scale, schmidt,
                            absorbing, uniform_inlet)
low, high = np.interp([0.2*edge, 0.8*edge], r, control_flux)
control_ratio = high/low
assert control_ratio > 1.3
inlet_flux = transport_2d(r, z, ur, uz, schmidt, absorbing,
                          1+0.1*(r/edge)**2)
inlet_variation = np.interp(0.8*edge, r, inlet_flux)/inlet_flux[0]-1
assert inlet_variation > 0.01

# Temperature-dependent gas properties and thermal diffusion
hot = base
for ratio in np.linspace(1, t_wall/t_inlet, 5)[1:]:
    hot = similarity_solution(ratio, schmidt, prandtl, 0.0, hot.x, hot.y)
thermal = hot
for alpha in (0.5*soret_factor, soret_factor):
    thermal = similarity_solution(t_wall/t_inlet, schmidt, prandtl, alpha,
                                  thermal.x, thermal.y)
molar_flux = fraction*n_film*d_film*slope_wall/delta
cold_scale = fraction*n_cold*d_cold*np.sqrt(omega/nu_cold)
hot_flux = cold_scale*hot.y[8, 0]
thermal_flux = cold_scale*thermal.y[8, 0]
assert thermal_flux < hot_flux
molar_volume = const.N_A*lattice**3/4
growth = np.array([molar_flux, hot_flux, thermal_flux])*molar_volume*3.6e9

inlet_speed = -hot.y[4, -1]*np.sqrt(nu_cold*omega)
supply_slm = (inlet_speed*np.pi*radius**2*n_cold
              * const.R*273.15/const.atm*6e4)
buoyancy = const.g*(t_wall-t_inlet)/t_film/(omega**1.5*np.sqrt(nu_film))
reynolds_cold = omega*radius**2/nu_cold
quarter_speed = np.sqrt(8*const.R*t_wall/(np.pi*mass_precursor))/4
n_wall = pressure/(const.R*t_wall)
sticking_10 = 9*molar_flux/(fraction*n_wall*quarter_speed)
height_99 = np.interp(0.99, theta[:8001], fine[:8001])*delta

print(f"Pressure: {pressure_torr:.0f} Torr; rotation: {rpm:.0f} rpm")
print(f"Angular speed: {omega:.2f} rad/s")
print(f"Inlet, film, disc temperatures: {t_inlet:.0f}, {t_film:.0f}, {t_wall:.0f} K")
print(f"Disc radius: {radius*1e3:.0f} mm; precursor fraction: {fraction:.1e}")
print(f"Hydrogen viscosity at 300 K: {mu_300:.2e} Pa s")
print(f"Precursor diffusivity at 300 K, 1 atm: {d_300_atm*1e4:.2f} cm2/s")
print(f"Prandtl number: {prandtl:.2f}; GaAs lattice constant: {lattice*1e9:.3f} nm")
print(f"Film molar density: {n_film:.4f} mol/m3")
print(f"Film kinematic viscosity: {nu_film*1e4:.3f} cm2/s")
print(f"Film precursor diffusivity: {d_film*1e4:.3f} cm2/s")
print(f"Schmidt number: {schmidt:.4f}")
print(f"Length delta: {delta*1e3:.3f} mm; radius/delta: {edge:.2f}")
print(f"F'(0), G'(0): {base.y[1,0]:.5f}, {base.y[3,0]:.5f}")
print(f"Far axial value H: {h_far:.5f}")
for height in (0.5, 1.0, 2.0, 4.0):
    values = base.sol(height)
    print(f"zeta={height:.1f}: F={values[0]:.4f}, H={values[4]:.4f}, theta={values[7]:.4f}")
print(f"Height where theta=0.99: {height_99*1e3:.2f} mm")
print(f"Wall slope theta'(0), boundary solve: {slope_wall:.6f}")
print(f"Wall slope theta'(0), integral: {slope_formula:.6f}")
print(f"Scaled supply, deposition, outward loss: {-h_far:.5f}, {slope_wall/schmidt:.5f}, {outward:.5f}")
print(f"Captured fraction of axial supply: {capture:.4f}")
print(f"2D wall slope at axis: {flux_2d[0]:.6f}")
print(f"2D relative flux spread, edge delta excluded: {spread:.2e}")
print(f"Edge zone with over 1% change: {edge_zone*1e3:.1f} mm")
print(f"Radial grid spacing: {step*delta*1e3:.2f} mm")
print(f"Kinetic test rate (scaled): {kinetic_rate:.1f}")
print(f"Kinetic flux, 2D and series formula: {kinetic_flux[0]:.5f}, {series_flux:.5f}")
print(f"Kinetic flux relative spread: {kinetic_spread:.2e}")
print(f"Nonsimilar flow: flux ratio 0.8R/0.2R: {control_ratio:.3f}")
print(f"Inlet 1+0.1(r/R)^2: flux rise at 0.8R: {100*inlet_variation:.2f} %")
print(f"Constant-property molar flux: {molar_flux:.3e} mol/(m2 s)")
print(f"GaAs molar volume: {molar_volume*1e6:.2f} cm3/mol")
print(f"Growth, constant properties: {growth[0]:.3f} um/h = {growth[0]*1000/60:.1f} nm/min")
print(f"Growth, variable properties: {growth[1]:.3f} um/h")
print(f"Change from variable properties: {100*(growth[1]/growth[0]-1):.1f} %")
print(f"Thermal diffusion factor: {soret_factor:.1f}")
print(f"Growth with thermal diffusion too: {growth[2]:.3f} um/h")
print(f"Further change from thermal diffusion: {100*(growth[2]/growth[1]-1):.1f} %")
print(f"Inlet speed drawn by unconfined hot disc: {inlet_speed:.3f} m/s")
print(f"Supply drawn at that speed (273.15 K, 1 atm): {supply_slm:.1f} standard L/min")
print(f"Buoyancy/axial-inertia ratio, film properties: {buoyancy:.3f}")
print(f"Rotational Reynolds number, inlet gas: {reynolds_cold:.0f}")
print(f"Reaction probability for 10% flux loss, no thermal diffusion: {sticking_10:.4f}")
print("every check passed")
```

It prints:

```
Pressure: 76 Torr; rotation: 1000 rpm
Angular speed: 104.72 rad/s
Inlet, film, disc temperatures: 300, 600, 900 K
Disc radius: 150 mm; precursor fraction: 1.0e-04
Hydrogen viscosity at 300 K: 8.90e-06 Pa s
Precursor diffusivity at 300 K, 1 atm: 0.40 cm2/s
Prandtl number: 0.69; GaAs lattice constant: 0.565 nm
Film molar density: 2.0311 mol/m3
Film kinematic viscosity: 35.309 cm2/s
Film precursor diffusivity: 12.996 cm2/s
Schmidt number: 2.7169
Length delta: 5.807 mm; radius/delta: 25.83
F'(0), G'(0): 0.51023, -0.61592
Far axial value H: -0.88446
zeta=0.5: F=0.1536, H=-0.0919, theta=0.3224
zeta=1.0: F=0.1802, H=-0.2655, theta=0.6052
zeta=2.0: F=0.1189, H=-0.5732, theta=0.9154
zeta=4.0: F=0.0257, H=-0.8251, theta=0.9987
Height where theta=0.99: 17.83 mm
Wall slope theta'(0), boundary solve: 0.652516
Wall slope theta'(0), integral: 0.652516
Scaled supply, deposition, outward loss: 0.88446, 0.24017, 0.64429
Captured fraction of axial supply: 0.2715
2D wall slope at axis: 0.652809
2D relative flux spread, edge delta excluded: 1.14e-05
Edge zone with over 1% change: 2.0 mm
Radial grid spacing: 0.46 mm
Kinetic test rate (scaled): 2.0
Kinetic flux, 2D and series formula: 0.49216, 0.49200
Kinetic flux relative spread: 1.11e-04
Nonsimilar flow: flux ratio 0.8R/0.2R: 1.869
Inlet 1+0.1(r/R)^2: flux rise at 0.8R: 2.42 %
Constant-property molar flux: 2.966e-05 mol/(m2 s)
GaAs molar volume: 27.15 cm3/mol
Growth, constant properties: 2.900 um/h = 48.3 nm/min
Growth, variable properties: 2.785 um/h
Change from variable properties: -4.0 %
Thermal diffusion factor: 1.0
Growth with thermal diffusion too: 2.431 um/h
Further change from thermal diffusion: -12.7 %
Inlet speed drawn by unconfined hot disc: 0.272 m/s
Supply drawn at that speed (273.15 K, 1 atm): 105.1 standard L/min
Buoyancy/axial-inertia ratio, film properties: 0.154
Rotational Reynolds number, inlet gas: 2168
Reaction probability for 10% flux loss, no thermal diffusion: 0.0194
every check passed
```
